# Why one-electron X2C overestimates spin-orbit splittings in many-electron atoms: a program that tests the result

```python
# Claim under test: X2C-1e (bare-nucleus decoupling, untransformed 1/r12) is exact for one
# electron but overestimates p spin-orbit splittings of many-electron atoms relative to
# four-component Dirac-Coulomb Hartree-Fock (DC); the missing term is the two-electron
# spin-orbit picture change, largely restored by Boettger scaling or atomic mean fields (AMF).
# Symbols (atomic units): kappa = -1, 1, -2 for s1/2, p1/2, p3/2; P, Q radial amplitudes;
# S, T, V, W overlap, kinetic, nuclear, <DP|V|DP> with D = d/dr + kappa/r; h4, M Dirac matrix
# and metric; U = (R; X R) decoupling; G two-electron Fock part; splitting = e(p3/2) - e(p1/2);
# N(r) electrons inside r; Qeff = Z (1 - splitting_DC / splitting_X2C1e).
import numpy as np
from scipy.linalg import eigh
from scipy.constants import alpha, physical_constants as pc
from sympy import Rational
from sympy.physics.wigner import wigner_3j
from pyscf import gto, lib
from pyscf.scf import hf, dhf
from pyscf.x2c import x2c as px2c

c0 = 1/alpha
EH = pc['Hartree energy in eV'][0]
MEV = 1e3*EH
A0 = pc['Bohr radius'][0]*1e10
step = 0.0125
r = np.exp(np.arange(np.log(1e-8), np.log(30.0), step))
w = step*r
KAP = (-1, 1, -2)
ell = lambda k: k if k > 0 else -k-1
half = Rational(1, 2)
ANG = {}
for ka in KAP:
    for kb in KAP:
        terms = [(k, float(wigner_3j(abs(ka)-half, k, abs(kb)-half, half, 0, -half)**2))
                 for k in range(4) if (ell(ka)+ell(kb)+k) % 2 == 0]
        ANG[ka, kb] = [(k, x) for k, x in terms if x > 1e-14]

def yk(dens, k):
    # integral of dens(r') r<^k / r>^(k+1); last term: double count and kink correction
    g = dens*w
    inner = np.cumsum(g*r**k, -1)/r**(k+1)
    outer = np.cumsum((g/r**(k+1))[..., ::-1], -1)[..., ::-1]*r**k
    return inner + outer - g/r*(1 + step*(2*k+1)/12)

def dirac(ch, W):
    return np.block([[ch['V'], ch['T']], [ch['T'], W/(4*ch['c']**2) - ch['T']]])

def channels(Z, c, exps):
    out = {}
    for ka in KAP:
        l = ell(ka)
        a = exps[l][:, None]
        gauss = np.exp(-a*r**2)
        gauss[gauss < 1e-100] = 0.0
        P = r**(l+1)*gauss
        DP = ((l+1+ka)*r**l - 2*a*r**(l+2))*gauss
        nrm = 1/np.sqrt((P*P*w).sum(1))[:, None]
        P, DP = P*nrm, DP*nrm
        z, zz = np.zeros_like(P), np.zeros((len(P), len(P)))
        ch = dict(c=c, n=len(P), P=P, S=(P*w)@P.T, T=0.5*(DP*w)@DP.T,
                  V=-Z*(P*(w/r))@P.T, W=-Z*(DP*(w/r))@DP.T,
                  P4=np.vstack([P, z]), Q4=np.vstack([z, DP/(2*c)]))
        ch['h4'] = dirac(ch, ch['W'])
        ch['M'] = np.block([[ch['S'], zz], [zz, ch['T']/(2*c*c)]])
        out[ka] = ch
    return out

def mpow(A, p):
    e, v = np.linalg.eigh(A)
    return (v*e**p)@v.T

def decouple(F4, ch):
    n = ch['n']
    C = eigh(F4, ch['M'])[1][:, n:]
    X = C[n:]@np.linalg.inv(C[:n])
    St = ch['S'] + X.T@ch['T']@X/(2*ch['c']**2)
    Sm = mpow(ch['S'], -0.5)
    R = Sm@mpow(Sm@St@Sm, -0.5)@mpow(ch['S'], 0.5)
    return np.vstack([R, X@R])

def model4(chs):
    return {k: dict(h=c['h4'], S=c['M'], P=c['P4'], Q=c['Q4'], skip=c['n']) for k, c in chs.items()}

def model2(chs, h):
    return {k: dict(h=h[k], S=c['S'], P=c['P'], Q=None, skip=0) for k, c in chs.items()}

def model2t(chs, U):
    return {k: dict(h=U[k].T@c['h4']@U[k], S=c['S'], P=U[k].T@c['P4'], Q=U[k].T@c['Q4'], skip=0)
            for k, c in chs.items()}

def gmat(m, orbs):
    small = m[-1]['Q'] is not None
    amps = [(k, o, v@m[k]['P'], v@m[k]['Q'] if small else 0.0) for k, o, v in orbs]
    vh = yk(sum(o*(p*p + q*q) for k, o, p, q in amps), 0)
    G = {}
    for ka in KAP:
        P, Q = m[ka]['P'], m[ka]['Q']
        g = (P*(w*vh))@P.T
        if small:
            g += (Q*(w*vh))@Q.T
        for kb, o, p, q in amps:
            od = P*p + Q*q if small else P*p
            for k, x in ANG[ka, kb]:
                g -= o*x*(od*w)@yk(od, k).T
        G[ka] = 0.5*(g + g.T)
    return G

def scf(m, occ, G0=None):
    A = {k: np.linalg.inv(np.linalg.cholesky(m[k]['S'])).T for k in KAP}
    ho = {k: A[k].T@m[k]['h']@A[k] for k in KAP}
    F = {k: ho[k] + (A[k].T@G0[k]@A[k] if G0 else 0.0) for k in KAP}
    Fs, Es = [], []
    for it in range(120):
        orbs, D = [], {}
        for k in KAP:
            s = m[k]['skip']
            v = np.linalg.eigh(F[k])[1][:, s:s+len(occ[k])]
            D[k] = (v*np.array(occ[k]))@v.T
            orbs += [(k, o, A[k]@v[:, i]) for i, o in enumerate(occ[k])]
        G = gmat(m, orbs)
        Fn = {k: ho[k] + A[k].T@G[k]@A[k] for k in KAP}
        err = np.concatenate([(Fn[k]@D[k] - D[k]@Fn[k]).ravel() for k in KAP])
        if abs(err).max() < 3e-8:
            eps = {k: np.linalg.eigvalsh(Fn[k])[m[k]['skip']:] for k in KAP}
            E = sum(0.5*np.sum(D[k]*(ho[k] + Fn[k])) for k in KAP)
            return dict(eps=eps, orbs=orbs, G=G, E=E)
        Fs, Es = (Fs + [Fn])[-8:], (Es + [err])[-8:]
        n = len(Fs)
        B = -np.ones((n+1, n+1))
        B[n, n] = 0.0
        ee = np.array(Es)@np.array(Es).T
        B[:n, :n] = ee/ee[-1, -1]
        rhs = np.zeros(n+1)
        rhs[n] = -1.0
        cf = np.linalg.lstsq(B, rhs, rcond=1e-15)[0][:n]
        cf = cf/cf.sum()
        F = {k: sum(x*f[k] for x, f in zip(cf, Fs)) for k in KAP}
    raise RuntimeError('SCF not converged')

def scale_so(h, f, keep=1.0):
    avg = (h[1] + 2*h[-2])/3
    return {-1: keep*h[-1], 1: keep*avg + f*(h[1]-avg), -2: keep*avg + f*(h[-2]-avg)}

split = lambda res, i=0: res['eps'][-2][i] - res['eps'][1][i]
NE = {-1: [2., 2.], 1: [2.], -2: [4.]}
SI = {-1: [2., 2., 2.], 1: [2., 2/3], -2: [4., 4/3]}

def pair(Z, c, exps):
    chs = channels(Z, c, exps)
    U = {k: decouple(chs[k]['h4'], chs[k]) for k in KAP}
    h = {k: U[k].T@chs[k]['h4']@U[k] for k in KAP}
    return chs, U, h, scf(model4(chs), NE), scf(model2(chs, h), NE)

Z = 14
big = {0: 0.04*2.2**np.arange(22), 1: 0.04*2.2**np.arange(20)}
chs, U0, h1, dc, x1 = pair(Z, c0, big)
print(f"Z = {Z}, c = {c0:.6f} a.u., (Z/c)^2 = {(Z/c0)**2:.5f}, Hartree = {EH:.6f} eV")
print(f"basis 22s20p, ratio 2.2, smallest exponent {big[0][0]/A0**2:.5f} A^-2")

# one electron: X2C against the four-component matrix and the Dirac formula
lev = {}
for k in KAP:
    e4 = eigh(chs[k]['h4'], chs[k]['M'])[0][chs[k]['n']:]
    lev[k] = eigh(h1[k], chs[k]['S'])[0]
    assert abs(e4[:4] - lev[k][:4]).max() < 1e-6
    assert abs(U0[k].T@chs[k]['M']@U0[k] - chs[k]['S']).max() < 1e-8
za = Z/c0
edir = lambda n, k: c0**2*((1 + (za/(n - abs(k) + np.sqrt(k*k - za*za)))**2)**-0.5 - 1)
sd, sx = edir(2, -2) - edir(2, 1), lev[-2][0] - lev[1][0]
assert abs(sx/sd - 1) < 2e-3
print(f"Si13+ 2p splitting: Dirac formula {sd*MEV:.2f} meV, X2C-1e {sx*MEV:.2f} meV")

# many-electron variants for Si4+
fB = 1 - 2/Z
res = {'DC': dc, 'X2C-1e': x1}
res['Boettger on h'] = scf(model2(chs, scale_so(h1, fB)), NE, x1['G'])
Ws = scale_so({k: chs[k]['W'] for k in KAP}, fB)
hW = {}
for k in KAP:
    hk = dirac(chs[k], Ws[k])
    Uk = decouple(hk, chs[k])
    hW[k] = Uk.T@hk@Uk
res['Boettger on W'] = scf(model2(chs, hW), NE, x1['G'])
atom = scf(model4(chs), SI, dc['G'])
UA = {k: decouple(chs[k]['h4'] + atom['G'][k], chs[k]) for k in KAP}
orbA = [(k, o, np.linalg.solve(chs[k]['S'], UA[k].T@chs[k]['M']@v)) for k, o, v in atom['orbs']]
G2A = gmat(model2(chs, h1), orbA)
dA = {k: UA[k].T@atom['G'][k]@UA[k] - G2A[k] for k in KAP}
res['AMF full'] = scf(model2(chs, {k: UA[k].T@chs[k]['h4']@UA[k] + dA[k] for k in KAP}), NE, x1['G'])
dSO = scale_so(dA, 1.0, keep=0.0)
res['AMF spin-orbit only'] = scf(model2(chs, {k: h1[k] + dSO[k] for k in KAP}), NE, x1['G'])
res['transformed, bare U'] = scf(model2t(chs, U0), NE, x1['G'])
UF = {k: decouple(chs[k]['h4'] + dc['G'][k], chs[k]) for k in KAP}
res['transformed, Fock U'] = scf(model2t(chs, UF), NE, x1['G'])
print(f"Boettger factor 1 - 2/Z = {fB:.5f}")
left = {}
for i, sh in enumerate(('2p', '3p')):
    ref = split(dc, i)
    for name, x in res.items():
        left[name, sh] = (split(x, i) - ref)/(split(x1, i) - ref)
        print(f"{sh} {name}: {split(x, i)*MEV:.3f} meV, vs DC {100*(split(x, i)/ref-1):+.3f} %,"
              f" error left {100*left[name, sh]:.2f} %")
    print(f"{sh} Qeff = {Z*(1 - ref/split(x1, i)):.3f} electrons")
    assert split(x1, i) > 1.1*ref
    assert abs(left['AMF full', sh]) < 0.1 and abs(left['AMF spin-orbit only', sh]) < 0.1
    assert abs(left['transformed, bare U', sh]) < 0.01
for b in ('Boettger on h', 'Boettger on W'):
    assert abs(left[b, '2p']) < 0.35 and abs(left[b, '3p']) < 0.6
    assert left[b, '3p'] > left[b, '2p']
for k in KAP:
    assert abs(res['transformed, Fock U']['eps'][k][:2] - dc['eps'][k][:2]).max() < 1e-6
assert abs(res['transformed, Fock U']['E'] - dc['E']) < 1e-6
print(f"DC: e(1s) {dc['eps'][-1][0]*EH:.3f}, e(2p1/2) {dc['eps'][1][0]*EH:.3f},"
      f" e(2p3/2) {dc['eps'][-2][0]*EH:.3f}, E {dc['E']*EH:.3f} eV")
for name in ('X2C-1e', 'AMF full', 'transformed, bare U'):
    print(f"{name} minus DC: e(1s) {(res[name]['eps'][-1][0]-dc['eps'][-1][0])*MEV:+.3f} meV,"
          f" E {(res[name]['E']-dc['E'])*MEV:+.3f} meV")

# first-order analysis with one common 2p radial vector
m0, mt = model2(chs, h1), model2t(chs, U0)
v = [x for k, o, x in x1['orbs'] if k == -2][0]
same = [(k, o, x if k == -1 else v) for k, o, x in x1['orbs']]
g0, gt = gmat(m0, same), gmat(mt, same)
jdep0, jdept = abs(g0[-2] - g0[1]).max(), v@(gt[-2] - gt[1])@v
assert jdep0 < 1e-9 and jdept < -1e-3
print(f"equal p orbitals, j dependence of G: untransformed max {jdep0*MEV:.1e} meV,"
      f" transformed {jdept*MEV:.2f} meV")
rho = sum(o*(x@chs[k]['P'])**2 for k, o, x in x1['orbs'])
vh = yk(rho, 0)
Nr = np.cumsum(rho*w) - 0.5*rho*w
p2 = (v@chs[-2]['P'])**2
r3, nr3 = (p2*w/r**3).sum(), (p2*w*Nr/r**3).sum()
pref = 0.75/c0**2
nuc = v@(h1[-2] - h1[1])@v
ej = {k: (((v@mt[k]['P'])**2 + (v@mt[k]['Q'])**2)*w*vh).sum() for k in (1, -2)}
direct = ej[-2] - ej[1]
Gt = gmat(mt, x1['orbs'])
two = v@((Gt[-2] - x1['G'][-2]) - (Gt[1] - x1['G'][1]))@v
resp = v@(x1['G'][-2] - x1['G'][1])@v
assert abs(nuc/(pref*Z*r3) - 1) < 0.03
assert abs(direct/(-pref*nr3) - 1) < 0.03
scf_ratio = (split(dc) - split(x1))/split(x1)
assert abs((two/nuc)/scf_ratio - 1) < 0.10
print(f"prefactor 3/(4c^2) = {pref*MEV*A0**3:.6f} meV A^3")
print(f"2p <r^-3> = {r3/A0**3:.3f} A^-3, <N/r^3> = {nr3/A0**3:.3f} A^-3, Qdir = {nr3/r3:.3f}")
print(f"nuclear: formula {pref*Z*r3*MEV:.2f} meV, from h+ {nuc*MEV:.2f} meV")
print(f"direct screening: formula {-pref*nr3*MEV:.2f} meV, from U {direct*MEV:.2f} meV")
print(f"picture change total {two*MEV:.2f} meV, exchange part {(two-direct)*MEV:.2f} meV")
print(f"exchange response already in X2C-1e {resp*MEV:.2f} meV")
print(f"screening ratio: first order {two/nuc:.4f}, SCF {scf_ratio:.4f}")

# order in 1/c and dependence on Z
d2, y2 = pair(Z, 2*c0, big)[3:]
ov1, ov2 = split(x1)/split(dc) - 1, split(y2)/split(d2) - 1
assert abs(4*split(d2)/split(dc) - 1) < 0.03 and abs(ov2/ov1 - 1) < 0.03
print(f"c doubled: DC {split(d2)*MEV:.3f} meV, X2C-1e {split(y2)*MEV:.3f} meV,"
      f" excess {100*ov2:.2f} % (true c {100*ov1:.2f} %)")
ov = {Z: ov1}
for name, Zi in (('Ne', 10), ('Ar8+', 18)):
    a, b = pair(Zi, c0, big)[3:]
    ov[Zi] = split(b)/split(a) - 1
    q = Zi*(1 - split(a)/split(b))
    assert 1.5 < q < 3.2
    print(f"{name} 2p: DC {split(a)*MEV:.2f} meV, X2C-1e {split(b)*MEV:.2f} meV,"
          f" excess {100*ov[Zi]:.2f} %, Qeff {q:.3f}")
assert ov[10] > ov[14] > ov[18] > 0

# independent road: PySCF spinor integrals in a small basis, fed with the radial densities
hf.MUTE_CHKFILE = True
lib.param.LIGHT_SPEED = c0
sm = {0: 0.9*4.0**np.arange(8), 1: 0.8*3.2**np.arange(6)}
s4, s2 = pair(Z, c0, sm)[3:]
mol = gto.M(atom='Si 0 0 0', charge=4, spin=0, verbose=0,
            basis={'Si': [[l, [float(a), 1.0]] for l in (0, 1) for a in sm[l]]})
loc = mol.ao_loc_2c()
n2c = int(loc[-1])
start = {}
for l in (0, 1):
    shells = sorted([b for b in range(mol.nbas) if mol.bas_angular(b) == l],
                    key=lambda b: mol.bas_exp(b)[0])
    start[l] = np.array([loc[b] for b in shells], dtype=int)
offs = {-1: (0, 1), 1: (0, 1), -2: (2, 3, 4, 5)}

def spinor_dm(orbs, four):
    dm = np.zeros((2*n2c, 2*n2c) if four else (n2c, n2c), dtype=complex)
    for k, o, x in orbs:
        for off in offs[k]:
            idx = start[ell(k)] + off
            if four:
                idx = np.concatenate([idx, idx + n2c])
            dm[np.ix_(idx, idx)] += o/(2*abs(k))*np.outer(x, x)
    return dm

mine = lambda x: np.repeat([x['eps'][-1][0], x['eps'][-1][1], x['eps'][1][0], x['eps'][-2][0]],
                           [2, 2, 2, 4])
m4 = dhf.UHF(mol)
dm4 = spinor_dm(s4['orbs'], True)
vj, vk = m4.get_jk(mol, dm4)
e4, c4 = eigh(m4.get_hcore() + vj - vk, m4.get_ovlp())
dev4 = abs(e4[n2c:n2c+10] - mine(s4)).max()
m2 = px2c.UHF(mol)
m2.with_x2c.xuncontract = False
uj, uk = m2.get_jk(mol, spinor_dm(s2['orbs'], False))
e2 = eigh(m2.get_hcore() + uj - uk, m2.get_ovlp())[0]
dev2 = abs(e2[:10] - mine(s2)).max()
assert dev4 < 1e-6 and dev2 < 1e-6
mg = dhf.UHF(mol)
mg.with_gaunt = True
gj, gk = mg.get_jk(mol, dm4)
vg = (gj - gk) - (vj - vk)
co = c4[:, n2c:n2c+10]
shift = np.einsum('pi,pq,qi->i', co.conj(), vg, co).real
dG = shift[6:].mean() - shift[4:6].mean()
assert shift.sum() > 0 and dG < 0
print(f"8s6p: ratios 4.0, 3.2, smallest s {sm[0][0]/A0**2:.4f}, p {sm[1][0]/A0**2:.4f} A^-2")
print(f"8s6p max deviation from PySCF: DC {dev4*MEV:.1e} meV, X2C-1e {dev2*MEV:.1e} meV")
print(f"8s6p 2p: DC {split(s4)*MEV:.2f} meV, X2C-1e {split(s2)*MEV:.2f} meV")
print(f"8s6p first-order Gaunt change {dG*MEV:.2f} meV = {100*dG/split(s4):.1f} %")
print("all good")
```

Running it gives:

```
Z = 14, c = 137.035999 a.u., (Z/c)^2 = 0.01044, Hartree = 27.211386 eV
basis 22s20p, ratio 2.2, smallest exponent 0.14284 A^-2
Si13+ 2p splitting: Dirac formula 1751.00 meV, X2C-1e 1751.00 meV
Boettger factor 1 - 2/Z = 0.85714
2p DC: 691.815 meV, vs DC +0.000 %, error left 0.00 %
2p X2C-1e: 823.371 meV, vs DC +19.016 %, error left 100.00 %
2p Boettger on h: 705.381 meV, vs DC +1.961 %, error left 10.31 %
2p Boettger on W: 705.551 meV, vs DC +1.986 %, error left 10.44 %
2p AMF full: 691.446 meV, vs DC -0.053 %, error left -0.28 %
2p AMF spin-orbit only: 691.302 meV, vs DC -0.074 %, error left -0.39 %
2p transformed, bare U: 691.818 meV, vs DC +0.000 %, error left 0.00 %
2p transformed, Fock U: 691.815 meV, vs DC +0.000 %, error left 0.00 %
2p Qeff = 2.237 electrons
3p DC: 57.983 meV, vs DC +0.000 %, error left 0.00 %
3p X2C-1e: 69.369 meV, vs DC +19.636 %, error left 100.00 %
3p Boettger on h: 59.432 meV, vs DC +2.499 %, error left 12.73 %
3p Boettger on W: 59.447 meV, vs DC +2.524 %, error left 12.86 %
3p AMF full: 57.797 meV, vs DC -0.321 %, error left -1.63 %
3p AMF spin-orbit only: 57.790 meV, vs DC -0.334 %, error left -1.70 %
3p transformed, bare U: 57.983 meV, vs DC +0.000 %, error left 0.00 %
3p transformed, Fock U: 57.983 meV, vs DC +0.000 %, error left 0.00 %
3p Qeff = 2.298 electrons
DC: e(1s) -1932.177, e(2p1/2) -169.008, e(2p3/2) -168.316, E -7777.085 eV
X2C-1e minus DC: e(1s) +451.514 meV, E +588.938 meV
AMF full minus DC: e(1s) -1.436 meV, E -593.554 meV
transformed, bare U minus DC: e(1s) -0.100 meV, E -0.129 meV
equal p orbitals, j dependence of G: untransformed max 3.9e-10 meV, transformed -118.94 meV
prefactor 3/(4c^2) = 0.161045 meV A^3
2p <r^-3> = 324.359 A^-3, <N/r^3> = 645.252 A^-3, Qdir = 1.989
nuclear: formula 731.31 meV, from h+ 724.32 meV
direct screening: formula -103.91 meV, from U -103.57 meV
picture change total -118.99 meV, exchange part -15.42 meV
exchange response already in X2C-1e 90.42 meV
screening ratio: first order -0.1643, SCF -0.1598
c doubled: DC 172.280 meV, X2C-1e 205.056 meV, excess 19.02 % (true c 19.02 %)
Ne 2p: DC 124.16 meV, X2C-1e 158.95 meV, excess 28.02 %, Qeff 2.189
Ar8+ 2p: DC 2367.94 meV, X2C-1e 2706.41 meV, excess 14.29 %, Qeff 2.251
8s6p: ratios 4.0, 3.2, smallest s 3.2140, p 2.8569 A^-2
8s6p max deviation from PySCF: DC 3.0e-05 meV, X2C-1e 3.0e-05 meV
8s6p 2p: DC 685.64 meV, X2C-1e 817.15 meV
8s6p first-order Gaunt change -32.32 meV = -4.7 %
all good
```
